**Visibility of N-photon fringes with lossy arms**

For the state (|N,0> + |0,N>)/√2 sent through arms of intensity transmission A and B, the N-photon absorption signal has visibility 2(AB)^(N/2)/(A^N + B^N) and mean (A^N + B^N)/2, relative to the lossless mean. The program builds the lossy state from beam-splitter unitaries with explicit loss modes, applies the field operator N times and scans the phase between the arms. It asserts agreement with both formulas for N = 1 to 5 and three pairs of transmissions. It also asserts that lower-order signals are flat, that the N-photon part of the state stays pure, and that the formulas for background and phase jitter hold. For N = 2, A = 0.90 and B = 0.70 the output shows a visibility of 0.969, and full contrast after either attenuation of the better arm or reweighting of the source. With a one-photon background from an assumed 50 meV absorption tail, equal losses do reduce the total contrast, for the rough inputs used from 0.95 at full transmission to 0.66 at a transmission of 0.1. With the same inputs, exciting 1% of the molecules by pair absorption alone would take tens of thousands of years, which shows how rare the pair absorption events are.

## Verification by program

```python
"""
Result under test: for the state (|N,0> + |0,N>)/sqrt(2) sent through arms of
intensity transmission A and B, the N-photon absorption signal on the film has
    visibility = 2 (A B)^(N/2) / (A^N + B^N),   mean = (A^N + B^N)/2,
so equal losses lower the rate but not the contrast of the N-photon signal.
A flat one-photon background removes that protection; this is tested as well.

Symbols: phi = phase between the arms at the film, E = a + exp(i phi) b,
G_k = <(E^dagger)^k E^k>, p = input weight of the component |N,0>.
The simulation keeps the loss modes explicitly and uses beam-splitter unitaries.
"""
import math
import numpy as np
from scipy.linalg import expm
from scipy import constants as const


def lowering(N):
    return np.diag(np.sqrt(np.arange(1, N + 1)), 1)


def lossy_state(N, A, B, p=0.5):
    """Amplitudes after loss: rows = (arm a, arm b), columns = loss modes."""
    d = N + 1
    low = lowering(N)
    generator = np.kron(low.T, low) - np.kron(low, low.T)
    U_a = expm(math.acos(math.sqrt(A)) * generator)
    U_b = expm(math.acos(math.sqrt(B)) * generator)

    def out(U, n):
        return U[:, n * d].reshape(d, d)

    psi = (math.sqrt(p) * np.einsum('ij,kl->ikjl', out(U_a, N), out(U_b, 0))
           + math.sqrt(1 - p) * np.einsum('ij,kl->ikjl', out(U_a, 0), out(U_b, N)))
    return psi.reshape(d * d, d * d)


def correlation(state, N, k, phases):
    """G_k for each phase, by applying the field operator k times."""
    low, eye = lowering(N), np.eye(N + 1)
    field_a, field_b = np.kron(low, eye), np.kron(eye, low)
    values = []
    for phi in np.atleast_1d(phases):
        field = field_a + np.exp(1j * phi) * field_b
        vec = state.astype(complex)
        for _ in range(k):
            vec = field @ vec
        values.append(np.sum(np.abs(vec) ** 2))
    return np.array(values)


def visibility(signal):
    return (signal.max() - signal.min()) / (signal.max() + signal.min())


def formula_visibility(N, A, B):
    return 2 * (A * B) ** (N / 2) / (A ** N + B ** N)


# 240 points contain every maximum and minimum for N = 1 to 5
phases = 2 * np.pi * np.arange(240) / 240

# ---- main formula, harmonic content, lower orders, coherence of the blocks
for N in range(1, 6):
    d = N + 1
    for A, B in [(0.90, 0.70), (0.95, 0.30), (0.80, 0.80)]:
        state = lossy_state(N, A, B)
        assert abs(np.sum(state ** 2) - 1) < 1e-10
        signal = correlation(state, N, N, phases) / math.factorial(N)
        assert abs(visibility(signal) - formula_visibility(N, A, B)) < 1e-9
        assert abs(signal.mean() - (A ** N + B ** N) / 2) < 1e-9
        harmonics = np.abs(np.fft.rfft(signal)) / len(signal)
        harmonics[[0, N]] = 0
        assert harmonics.max() < 1e-10
        for k in range(1, N):
            lower = correlation(state, N, k, phases)
            assert np.ptp(lower) < 1e-9 * lower.mean()
        G1 = correlation(state, N, 1, phases)
        assert abs(G1.mean() - N * (A + B) / 2) < 1e-9
        rho = state @ state.T
        for n in range(1, N):
            assert abs(rho[n * d, n]) < 1e-11 and rho[n * d, n * d] > 1e-6
        pop_a, pop_b, coherence = rho[N * d, N * d], rho[N, N], rho[N * d, N]
        assert abs(coherence ** 2 - pop_a * pop_b) < 1e-10      # pure block
        imbalance = abs(pop_a - pop_b) / (pop_a + pop_b)
        assert abs(visibility(signal) ** 2 + imbalance ** 2 - 1) < 1e-9

# ---- small imbalance law
L_small = math.log(1.02)
B_small = 0.9 / 1.02
V_small = visibility(correlation(lossy_state(3, 0.9, B_small), 3, 3, phases))
assert abs((1 - V_small) / (9 * L_small ** 2 / 8) - 1) < 0.005

# ---- worked example: photon pairs
N, A, B = 2, 0.90, 0.70
wavelength_nm, angle_deg = 810.0, 60.0
sin_angle = math.sin(math.radians(angle_deg))
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e
state = lossy_state(N, A, B)
G2 = correlation(state, N, 2, phases)
V = visibility(G2)
rate = G2 / 2

# fringe period from two crossed plane waves
x_nm = np.arange(0, 1000, 0.1)
kx = 2 * np.pi / wavelength_nm * sin_angle * x_nm
wave_phase = np.angle(np.exp(1j * kx) / np.exp(-1j * kx))
pattern = correlation(state, N, 2, wave_phase)
is_peak = (pattern[1:-1] > pattern[:-2]) & (pattern[1:-1] >= pattern[2:])
peaks = x_nm[1:-1][is_peak]
period_nm = wavelength_nm / (2 * N * sin_angle)
assert len(peaks) >= 3 and np.all(np.abs(np.diff(peaks) - period_nm) < 0.25)

# two ways to restore the contrast
attenuated = correlation(lossy_state(N, B, B), N, 2, phases) / 2
p_best = B ** N / (A ** N + B ** N)
weighted = correlation(lossy_state(N, A, B, p_best), N, 2, phases) / 2
assert abs(visibility(attenuated) - 1) < 1e-9
assert abs(visibility(weighted) - 1) < 1e-9
assert abs(weighted.mean() - 2 * (A * B) ** N / (A ** N + B ** N)) < 1e-9
assert weighted.mean() > attenuated.mean()

print("Photon wavelength: %.0f nm, energy %.3f eV" % (wavelength_nm, photon_eV))
print("Two-photon energy: %.3f eV" % (2 * photon_eV))
print("Incidence angle: %.0f degrees" % angle_deg)
print("Arm transmissions: A = %.2f, B = %.2f" % (A, B))
print("One-photon fringe period: %.1f nm" % (wavelength_nm / (2 * sin_angle)))
print("Two-photon fringe period: %.1f nm" % period_nm)
print("N=2 signal (lossless mean = 1): mean %.4f" % rate.mean())
print("N=2 signal: maximum %.4f, minimum %.4f" % (rate.max(), rate.min()))
print("N=2 visibility: %.4f" % V)
print("Better arm attenuated to B: mean %.4f, visibility %.4f"
      % (attenuated.mean(), visibility(attenuated)))
print("Input weight of arm a for full contrast: %.4f" % p_best)
print("Reweighted input: mean %.4f, visibility %.4f"
      % (weighted.mean(), visibility(weighted)))

print("N, visibility, mean rate, A/B allowed for visibility 0.9,")
print("   and mean rate for equal arms A = B = 0.80 with its visibility:")
for n in range(1, 5):
    s = correlation(lossy_state(n, A, B), n, n, phases) / math.factorial(n)
    ratio = math.exp(2 / n * math.acosh(1 / 0.9))
    edge = correlation(lossy_state(n, 0.9, 0.9 / ratio), n, n, phases)
    assert abs(visibility(edge) - 0.9) < 1e-9
    e = correlation(lossy_state(n, 0.8, 0.8), n, n, phases) / math.factorial(n)
    assert abs(e.mean() - 0.8 ** n) < 1e-9
    print("  %d  %.4f  %.4f  %.3f  %.4f  %.4f"
          % (n, visibility(s), s.mean(), ratio, e.mean(), visibility(e)))

# ---- neglected effects, with rough typical inputs
delta = 100 * 1e-50           # two-photon cross-section, cm^4 s (100 GM)
pair_time = 100e-15           # correlation time of a pair, s
spot = (10e-4) ** 2           # illuminated area, cm^2
pair_rate = 1e9               # pairs per second
peak_sigma = 1e-17            # one-photon cross-section at 405 nm, cm^2
jitter_nm = 10.0              # rms path jitter
excited_fraction = 0.01       # fraction of molecules to be excited
temperature = 295.0           # K


def two_photon_part(G):
    """Absorption probability per molecule and pair, from G_2."""
    return delta * G / (spot ** 2 * pair_time)


def total_visibility(sigma_one, a, b):
    st = lossy_state(2, a, b)
    linear = sigma_one * correlation(st, 2, 1, phases) / spot
    return visibility(linear + two_photon_part(correlation(st, 2, 2, phases)))


def background_ratio(sigma_one, a, b):
    return sigma_one * (a + b) * spot * pair_time / (delta * (a * a + b * b))


pair_probability = two_photon_part(G2).mean()
exposure_s = excited_fraction / (pair_rate * pair_probability)
print("Rough inputs: 100 GM = %.0e cm^4 s, pair time %.0f fs"
      % (delta, pair_time * 1e15))
print("Rough inputs: spot %.0e cm^2, %.0e pairs/s" % (spot, pair_rate))
print("Rough input: one-photon cross-section at 405 nm %.0e cm^2" % peak_sigma)
print("Mean pair absorption probability per molecule: %.2e" % pair_probability)
print("Time to excite %.0f%% of molecules by pair absorption alone: %.1e s = %.1e years"
      % (100 * excited_fraction, exposure_s, exposure_s / const.year))

sigma_limit = (1 / 9) / background_ratio(1.0, A, B)
assert abs(total_visibility(sigma_limit, A, B) / V - 0.9) < 1e-9
print("One-photon cross-section at 810 nm that cuts contrast by 10%%: %.1e cm^2"
      % sigma_limit)

kT_meV = const.k * temperature / const.e * 1e3
print("Tail width (meV), one-photon cross-section at 810 nm (cm^2),")
print("   background ratio, total visibility:")
for width_meV in (kT_meV, 50.0, 60.0):
    sigma = peak_sigma * math.exp(-photon_eV / (width_meV * 1e-3))
    r = background_ratio(sigma, A, B)
    V_total = total_visibility(sigma, A, B)
    assert abs(V_total - V / (1 + r)) < 1e-9
    print("  %.1f  %.1e  %.2e  %.4f" % (width_meV, sigma, r, V_total))

sigma_50 = peak_sigma * math.exp(-photon_eV / 0.050)
print("Equal arms, 50 meV tail: transmission, background ratio, visibility:")
previous = 1.0
for eta in (1.0, 0.5, 0.1):
    V_eta = total_visibility(sigma_50, eta, eta)
    r_eta = background_ratio(sigma_50, eta, eta)
    assert abs(V_eta - 1 / (1 + background_ratio(sigma_50, 1, 1) / eta)) < 1e-9
    assert V_eta < previous
    previous = V_eta
    print("  %.1f  %.4f  %.4f" % (eta, r_eta, V_eta))

flux = pair_rate * correlation(state, N, 1, 0.0)[0] / spot
accidental = delta * flux ** 2 / (pair_rate * pair_probability)
print("Absorption from different pairs / from same pair: %.1e" % accidental)

jitter_rad = 2 * np.pi * jitter_nm / wavelength_nm
nodes, weights = np.polynomial.hermite.hermgauss(20)
blurred = sum(w * correlation(state, N, 2, phases + math.sqrt(2) * jitter_rad * t)
              for t, w in zip(nodes, weights)) / math.sqrt(math.pi)
jitter_factor = math.exp(-N ** 2 * jitter_rad ** 2 / 2)
assert abs(visibility(blurred) - V * jitter_factor) < 1e-9
print("Path jitter %.0f nm rms = %.4f rad: contrast factor %.4f, visibility %.4f"
      % (jitter_nm, jitter_rad, jitter_factor, visibility(blurred)))

print("PASS")
```

Printed output:

```
Photon wavelength: 810 nm, energy 1.531 eV
Two-photon energy: 3.061 eV
Incidence angle: 60 degrees
Arm transmissions: A = 0.90, B = 0.70
One-photon fringe period: 467.7 nm
Two-photon fringe period: 233.8 nm
N=2 signal (lossless mean = 1): mean 0.6500
N=2 signal: maximum 1.2800, minimum 0.0200
N=2 visibility: 0.9692
Better arm attenuated to B: mean 0.4900, visibility 1.0000
Input weight of arm a for full contrast: 0.3769
Reweighted input: mean 0.6106, visibility 1.0000
N, visibility, mean rate, A/B allowed for visibility 0.9,
   and mean rate for equal arms A = B = 0.80 with its visibility:
  1  0.9922  0.8000  2.545  0.8000  1.0000
  2  0.9692  0.6500  1.595  0.6400  1.0000
  3  0.9329  0.5360  1.365  0.5120  1.0000
  4  0.8857  0.4481  1.263  0.4096  1.0000
Rough inputs: 100 GM = 1e-48 cm^4 s, pair time 100 fs
Rough inputs: spot 1e-06 cm^2, 1e+09 pairs/s
Rough input: one-photon cross-section at 405 nm 1e-17 cm^2
Mean pair absorption probability per molecule: 1.30e-23
Time to excite 1% of molecules by pair absorption alone: 7.7e+11 s = 2.4e+04 years
One-photon cross-section at 810 nm that cuts contrast by 10%: 9.0e-31 cm^2
Tail width (meV), one-photon cross-section at 810 nm (cm^2),
   background ratio, total visibility:
  25.4  7.1e-44  8.71e-15  0.9692
  50.0  5.1e-31  6.24e-02  0.9123
  60.0  8.3e-29  1.03e+01  0.0861
Equal arms, 50 meV tail: transmission, background ratio, visibility:
  1.0  0.0507  0.9518
  0.5  0.1013  0.9080
  0.1  0.5067  0.6637
Absorption from different pairs / from same pair: 2.0e-04
Path jitter 10 nm rms = 0.0776 rad: contrast factor 0.9880, visibility 0.9576
PASS
```
